**Optimized effective potential versus Hartree–Fock for B³⁺ and B⁺**

The program minimises the closed-shell Hartree–Fock energy E[v] over determinants of the lowest orbitals of −½∇²+v with v local, by solving the OEP equation χ v_x = Λ on a mapped Gauss–Lobatto radial grid; v_x = v − v_ext − v_H, X is the nonlocal exchange operator, W = X − v_x, χ = δn/δv, and i, a label occupied and virtual orbitals. It asserts the gradient 4Σφ_iφ_aW_ai/(ε_i−ε_a), the response χ and the orbital-shift form against finite differences and a Sternheimer solve, the grid against hydrogenic results and a PySCF Gaussian calculation, and the OEP energy against a minimisation driven by energy differences and against random potentials. It also asserts the virial relations, the −1/r tail under the HOMO condition (to 10⁻³ Ha bohr in r v_x; the printed deviation of 1.5×10⁻⁴ from −1 is mostly grid error), and the second-order gap 2W(A+B)⁻¹W. For the two-electron singlet B³⁺ the output shows E_OEP = E_HF = −21.98623447 Ha with v_x = −v_H/2, and for B⁺ a gap of 0.68771 mHa (18.71 meV) against 0.68775 mHa at second order. A one-dimensional two-centre model shows that the equality holds with restricted HF, or spin by spin with UHF, which lies 0.176 Ha lower there. In a four-function orbital basis the gap closes: a local potential fitted to all ten matrix elements of X gives the HF energy of that basis. The fitted potential reaches 100 Ha, a size that belongs to the least-norm fit on this grid; a local change of about 0.14 Ha at most to the grid OEP potential also closes the gap. All results are nonrelativistic and omit correlation.

## Numerical verification

```python
# Optimized effective potential (OEP) from the Hartree-Fock (HF) energy, Hartree atomic units.
# E[v] = closed-shell HF energy of the determinant of the lowest orbitals of -1/2 Laplacian + v, v local.
# vx = v - vext - vH, X = nonlocal exchange operator, W = X - vx, i occupied, a virtual. Under test:
#   dE/dv(r) = 4 sum_ia phi_i phi_a W_ai/(e_i-e_a);  OEP equation chi vx = Lambda, chi = dn/dv;
#   orbital-shift form; HOMO condition; virial relations; E_OEP >= E_HF (strict for B+, 1s2 2s2);
#   E_OEP = E_RHF and vx = -vH/2 for a two-electron singlet (B3+); RHF/UHF and finite-basis caveats.
# Grid vectors C are orthonormal, n_k is the electron number on point k, K is the interaction kernel.
import os
os.environ["OMP_NUM_THREADS"] = "1"
import numpy as np
from numpy.linalg import eigh, solve, lstsq
from scipy.special import roots_jacobi, eval_legendre
from scipy.constants import physical_constants
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
Z = 5.0

def show(label, value, unit, fmt=".8f"):
    print(f"{label} = {value:{fmt}} {unit}")

def energy(h, K, Pa, Pb):
    n = np.diag(Pa) + np.diag(Pb)
    return np.sum(h * (Pa + Pb)) + 0.5 * n @ K @ n - 0.5 * np.sum((Pa**2 + Pb**2) * K)

def hartree_fock(h, K, Pa, Pb, nocc, mix, restricted, B=None):
    """SCF with the nonlocal Fock operator; B is an optional orbital basis."""
    if B is None:
        B = np.eye(len(h))
    for _ in range(400):
        base = h + np.diag(K @ (np.diag(Pa) + np.diag(Pb)))
        ea, ca = eigh(B.T @ (base - Pa * K) @ B)
        Ca = B @ ca
        Cb = Ca if restricted else B @ eigh(B.T @ (base - Pb * K) @ B)[1]
        Na, Nb = Ca[:, :nocc] @ Ca[:, :nocc].T, Cb[:, :nocc] @ Cb[:, :nocc].T
        change = max(abs(Na - Pa).max(), abs(Nb - Pb).max())
        Pa, Pb = Pa + mix * (Na - Pa), Pb + mix * (Nb - Pb)
        if change < 1e-10:
            break
    assert change < 1e-8
    return energy(h, K, Na, Nb), ea, Ca, Cb

class Ion:
    """s-shell ion on Gauss-Lobatto points mapped by r = L(1+x)/(1-x+2L/R)."""
    def __init__(s, nocc, order, L, R):
        x = np.concatenate(([-1.0], np.sort(roots_jacobi(order - 1, 1, 1)[0]), [1.0]))
        p = eval_legendre(order, x)
        w = 2 / (order * (order + 1) * p**2)
        D = p[:, None] / p[None, :] / (x[:, None] - x[None, :] + np.eye(order + 1))
        np.fill_diagonal(D, 0.0)
        D[0, 0], D[-1, -1] = -order * (order + 1) / 4, order * (order + 1) / 4
        al = 2 * L / R
        r, rp = L * (1 + x) / (1 - x + al), L * (2 + al) / (1 - x + al)**2
        stiff = (D.T @ np.diag(w / rp) @ D)[1:-1, 1:-1]
        stiff = 0.5 * (stiff + stiff.T)
        s.r, s.wt, s.nocc = r[1:-1], (w * rp)[1:-1], nocc
        s.ddr = (D / rp[:, None])[1:-1, 1:-1]
        s.T = 0.5 * stiff / np.sqrt(np.outer(s.wt, s.wt))
        green = np.linalg.inv(stiff)
        s.K = 0.5 * (green + green.T) / np.outer(s.r, s.r) + 1 / R   # 1/max(r,r') by Poisson
        s.vext = -Z / s.r
        s.h = s.T + np.diag(s.vext)
        s.v0 = s.vext + (2 * nocc - 1) * (1 - np.exp(-2 * s.r)) / s.r  # trial screened potential

    def projector(s, H):
        C = eigh(H)[1][:, :s.nocc]
        return C @ C.T

    def E(s, v):
        P = s.projector(s.T + np.diag(v))
        return energy(s.h, s.K, P, P)

    def analyse(s, v):
        e, C = eigh(s.T + np.diag(v))
        o = s.nocc
        Co, Cv = C[:, :o], C[:, o:]
        P = Co @ Co.T
        n = 2 * np.diag(P)
        vH, X = s.K @ n, -P * s.K
        vx = v - s.vext - vH
        W = X - np.diag(vx)
        M = (Co[:, :, None] * Cv[:, None, :]).reshape(len(v), -1)
        Md = 4 * M / (e[:o, None] - e[None, o:]).ravel()
        return dict(e=e, Co=Co, Cv=Cv, P=P, n=n, vH=vH, X=X, vx=vx, W=W, M=M, chi=Md @ M.T,
                    Lam=Md @ (Co.T @ X @ Cv).ravel(), grad=Md @ (Co.T @ W @ Cv).ravel())

    def oep(s):
        """Self-consistent solution of chi vx = Lambda, constant fixed by the HOMO condition."""
        v = s.v0.copy()
        for _ in range(300):
            a = s.analyse(v)
            d = 1 / np.sqrt(-np.diag(a["chi"]))
            null = (1 / d) / np.linalg.norm(1 / d)
            vx = d * solve(-d[:, None] * a["chi"] * d + np.outer(null, null), -d * a["Lam"])
            homo = a["Co"][:, -1]
            vx += homo @ a["X"] @ homo - homo**2 @ vx
            step = s.vext + a["vH"] + vx - v
            v = v + 0.5 * step
            if a["n"] @ abs(step) < 1e-10:
                break
        return v

    def direct(s):
        """Minimise E[v] with gradients from energy differences; chi only scales the steps."""
        v = s.v0.copy()
        for _ in range(25):
            lam, U = eigh(-s.analyse(v)["chi"])
            step = np.zeros_like(v)
            for l, u in zip(lam, U.T):
                if l > 1e-8:
                    t = min(0.05, 3e-4 / np.sqrt(l))
                    step -= u * (s.E(v + t * u) - s.E(v - t * u)) / (2 * t * l)
            v = v + 0.6 * step
        return s.E(v)

    def density_shift(s, v, W, eta=3e-4):
        H = s.T + np.diag(v)
        return (np.diag(s.projector(H + eta * W)) - np.diag(s.projector(H - eta * W))) / eta

    def hf(s, B=None):
        P = s.projector(s.T + np.diag(s.v0))
        return hartree_fock(s.h, s.K, P, P, s.nocc, 0.5, True, B)

    def locality_residual(s, C):
        Co, Cv = C[:, :s.nocc], C[:, s.nocc:]
        target = (Co.T @ (-(Co @ Co.T) * s.K) @ Cv).ravel()
        A = (Co[:, :, None] * Cv[:, None, :]).reshape(len(s.r), -1).T
        A = A / np.linalg.norm(A, axis=0)
        return np.linalg.norm(A @ lstsq(A, target, rcond=None)[0] - target)

def gaussian_rhf(charge):
    scf.hf.MUTE_CHKFILE = True
    basis = {"B": [[0, [0.04 * 2.0**k, 1.0]] for k in range(28)]}
    mf = scf.RHF(gto.M(atom="B 0 0 0", basis=basis, charge=charge, spin=0, verbose=0))
    mf.chkfile, mf.init_guess, mf.conv_tol, mf.max_cycle = None, "1e", 1e-10, 100
    return mf.kernel()

b1, b3 = Ion(2, 56, 1.5, 12.0), Ion(1, 36, 0.8, 3.5)
print("Z = 5; B+ grid: order 56, L = 1.5, R = 12 bohr; B3+ grid: order 36, L = 0.8, R = 3.5 bohr")
print("Gaussian check: 28 s functions, exponents 0.04*2^k bohr^-2")

# grid against hydrogenic results
eh, Ch = eigh(b1.h)
J1s = Ch[:, 0]**2 @ b1.K @ Ch[:, 0]**2
assert abs(eh[0] + Z**2 / 2) < 1e-7 and abs(eh[1] + Z**2 / 8) < 1e-7 and abs(J1s - 5 * Z / 8) < 1e-7
show("hydrogenic 1s level on grid", eh[0], "Ha")
show("hydrogenic (1s1s|1s1s) on grid", J1s, "Ha")

# gradient, response and orbital shifts at a non-stationary potential
a0, r = b1.analyse(b1.v0), b1.r
fds = []
for dv in (np.exp(-r) * np.cos(r), np.exp(-(r - 1)**2), 1 / (1 + r)):
    t = 2e-4
    fd = (b1.E(b1.v0 + t * dv) - b1.E(b1.v0 - t * dv)) / (2 * t)
    assert abs(fd - a0["grad"] @ dv) < 1e-6
    fds.append(fd)
    t = 1e-3
    dn = (b1.analyse(b1.v0 + t * dv)["n"] - b1.analyse(b1.v0 - t * dv)["n"]) / (2 * t)
    assert abs(dn - a0["chi"] @ dv).max() < 2e-6 and abs(dn).max() > 1e-3
assert max(map(abs, fds)) > 1e-3
lam0 = eigh(a0["chi"])[0]
assert lam0.max() < 1e-12 and abs(a0["chi"].sum(axis=1)).max() < 1e-12
shift_sum = np.zeros_like(r)
for i in range(2):
    f = a0["Co"][:, i]
    A = np.block([[a0["e"][i] * np.eye(len(r)) - b1.T - np.diag(b1.v0), f[:, None]],
                  [f[None, :], np.zeros((1, 1))]])
    shift_sum += 4 * f * solve(A, np.append(a0["W"] @ f, 0.0))[:-1]
assert abs(shift_sum - a0["grad"]).max() < 1e-8
shift0 = b1.density_shift(b1.v0, a0["W"])
assert abs(shift0 - a0["grad"]).max() < 2e-6 and abs(shift0).max() > 1e-3
show("B+ E[trial v]", b1.E(b1.v0), "Ha")
show("B+ trial dE along exp(-r)cos(r), finite difference", fds[0], "Ha")
show("B+ trial dE along exp(-r)cos(r), formula", a0["grad"] @ (np.exp(-r) * np.cos(r)), "Ha")

rng = np.random.default_rng(1)
res = {}
for name, ion, charge in (("B3+", b3, 3), ("B+", b1, 1)):
    Ehf, ehf, Chf, _ = ion.hf()
    Eg = gaussian_rhf(charge)
    assert -1e-7 < Eg - Ehf < 1e-5
    v = ion.oep()
    a = ion.analyse(v)
    Eoep, Edir = ion.E(v), ion.direct()
    assert abs(a["grad"]).max() < 1e-8
    assert abs(ion.density_shift(v, a["W"])).max() < 2e-6
    assert -1e-9 < Edir - Eoep < 2e-6 and Eoep - Ehf > -1e-9
    lowest = min(ion.E(v + sum(0.5 * rng.normal() * np.exp(-((ion.r - c) / (0.2 + 0.5 * c))**2)
                               for c in (0.0, 0.3, 0.8, 1.5, 3.0))) for _ in range(150))
    assert lowest > Eoep
    Tkin, Ex = 2 * np.sum(a["P"] * ion.T), np.sum(a["P"] * a["X"])
    Ex_virial = np.sum(ion.wt * a["vx"] * (ion.ddr @ (ion.r * a["n"] / ion.wt)))
    assert abs(Tkin + Eoep) < 1e-6 and abs(Ex - Ex_virial) < 1e-5
    Wov = (a["Co"].T @ a["W"] @ a["Cv"]).ravel()
    resid = ion.locality_residual(Chf)
    res[name] = (Ehf, Eoep, ehf, Chf, v, a, Wov, resid)
    show(name + " E_HF grid", Ehf, "Ha")
    show(name + " E_HF Gaussian s basis", Eg, "Ha")
    show(name + " E_OEP from OEP equation", Eoep, "Ha")
    show(name + " E from direct minimisation over v", Edir, "Ha")
    show(name + " lowest of 150 random potentials above E_OEP", lowest - Eoep, "Ha", ".3e")
    show(name + " OEP kinetic energy", Tkin, "Ha")
    show(name + " OEP E_x from orbitals", Ex, "Ha", ".7f")
    show(name + " OEP E_x from virial integral of vx", Ex_virial, "Ha", ".7f")
    for i in range(ion.nocc):
        print(f"{name} level {i + 1}s: HF {ehf[i]:.6f} Ha, OEP {a['e'][i]:.6f} Ha")
    show(name + " norm of W_ai at OEP", np.linalg.norm(Wov), "Ha", ".3e")
    show(name + " min_w norm <a|X-w|i> on HF orbitals", resid, "Ha", ".3e")

# two-electron singlet: equality
Ehf, Eoep, ehf, Chf, v, a, Wov, resid = res["B3+"]
dev = abs(a["vx"] + a["vH"] / 2)
assert abs(Eoep - Ehf) < 1e-9 and abs(ehf[0] - a["e"][0]) < 1e-7
assert a["n"] @ dev < 1e-7 and dev[b3.r < 2.5].max() < 1e-5
assert resid < 1e-8 and np.linalg.norm(Wov) < 1e-7
assert (Chf[:, 0] * np.sign(Chf[:, 0].sum())).min() > -1e-9
show("B3+ |E_OEP - E_HF|", abs(Eoep - Ehf), "Ha", ".1e")
show("B3+ max |vx + vH/2| for r < 2.5 bohr", dev[b3.r < 2.5].max(), "Ha", ".1e")

# four electrons: strict gap, its second-order value, tail, second grid
Ehf, Eoep, ehf, Chf, v, a, Wov, resid = res["B+"]
gap = Eoep - Ehf
assert gap > 1e-4 and resid > 1e-3
Co, Cv = a["Co"], a["Cv"]
nv = Cv.shape[1]
F = b1.h + np.diag(a["vH"]) + a["X"]
assert abs((Co.T @ F @ Cv).ravel() - Wov).max() < 1e-7
ovov = (a["M"].T @ b1.K @ a["M"]).reshape(2, nv, 2, nv)
pot = np.einsum("kl,li,lj->kij", b1.K, Co, Co)
AB = (4 * ovov - ovov.transpose(2, 1, 0, 3) - np.einsum("ka,kb,kij->iajb", Cv, Cv, pot)
      + np.einsum("ij,ab->iajb", np.eye(2), Cv.T @ F @ Cv)
      - np.einsum("ij,ab->iajb", Co.T @ F @ Co, np.eye(nv))).reshape(2 * nv, 2 * nv)
gap2 = 2 * Wov @ solve(AB, Wov)
assert eigh(AB)[0].min() > 0 and abs(gap2 / gap - 1) < 0.05
k7 = np.argmin(abs(r - 7))
W1s = Co[:, 0] @ a["W"] @ Co[:, 0]
assert abs(r[k7] * a["vx"][k7] + 1) < 1e-3 and abs(W1s) > 0.05
other = Ion(2, 64, 1.8, 13.0)
gap_other = other.E(other.oep()) - other.hf()[0]
assert abs(gap_other - gap) < 1e-7
show("B+ E_OEP - E_HF", 1e3 * gap, "mHa", ".5f")
show("B+ E_OEP - E_HF", 1e3 * gap * EV, "meV", ".3f")
show("B+ gap on grid order 64, L = 1.8, R = 13 bohr", 1e3 * gap_other, "mHa", ".5f")
show("B+ second-order gap 2 W (A+B)^-1 W", 1e3 * gap2, "mHa", ".5f")
print(f"B+ tail with HOMO condition: r = {r[k7]:.3f} bohr, r*vx = {r[k7] * a['vx'][k7]:.6f} Ha bohr")
show("B+ <1s|X - vx|1s>", W1s, "Ha", ".6f")
for r0 in (0.1, 0.5, 1.0, 2.0):
    k = np.argmin(abs(r - r0))
    print(f"B+ vx(r = {r[k]:.3f} bohr) = {a['vx'][k]:.5f} Ha")

# collapse of the gap in a four-function orbital basis with a free grid potential
B = eigh(b1.T + np.diag(b1.v0))[1][:, :4]
Eb, _, Cb, _ = b1.hf(B)
Pb = Cb[:, :2] @ Cb[:, :2].T
iu = np.triu_indices(4)
w, _, rank, _ = lstsq((B[:, iu[0]] * B[:, iu[1]]).T, (B.T @ (-Pb * b1.K) @ B)[iu], rcond=None)

def basis_energy(vloc):
    C = B @ eigh(B.T @ (b1.T + np.diag(vloc)) @ B)[1][:, :2]
    return energy(b1.h, b1.K, C @ C.T, C @ C.T)

Ew = basis_energy(b1.vext + b1.K @ (2 * np.diag(Pb)) + w)
assert rank == 10 and abs(Ew - Eb) < 1e-9 and basis_energy(v) > Eb
show("B+ 4-function basis E_HF", Eb, "Ha")
show("B+ 4-function basis E from fitted local w", Ew, "Ha")
show("B+ 4-function basis E from grid OEP potential", basis_energy(v), "Ha")
print(f"product rank = {rank} of 10, max |w| = {abs(w).max():.3f} Ha")

# 1D model: unit charges at +-2.5 bohr, interaction 1/sqrt(x^2+1), two electrons
x = np.linspace(-12, 12, 121)
dx = x[1] - x[0]
m = np.arange(121)[:, None] - np.arange(121)[None, :]
T1 = np.where(m == 0, np.pi**2 / 6, (-1.0)**abs(m) / np.maximum(m * m, 1)) / dx**2
v1 = -1 / np.sqrt((x - 2.5)**2 + 1) - 1 / np.sqrt((x + 2.5)**2 + 1)
h1, K1 = T1 + np.diag(v1), 1 / np.sqrt((m * dx)**2 + 1)

def proj(f):
    return np.outer(f, f) / (f @ f)

def ground(vloc):
    return proj(eigh(h1 + np.diag(vloc))[1][:, 0])

gl, gr = np.exp(-(x + 2.5)**2 / 2), np.exp(-(x - 2.5)**2 / 2)
Er, _, Cr, _ = hartree_fock(h1, K1, proj(gl + gr), proj(gl + gr), 1, 0.3, True)
Eu, _, Ca, Cb = hartree_fock(h1, K1, proj(gl), proj(gr), 1, 0.5, False)
Pr = ground(K1 @ Cr[:, 0]**2)
Er_loc = energy(h1, K1, Pr, Pr)
Eu_loc = energy(h1, K1, ground(K1 @ Cb[:, 0]**2), ground(K1 @ Ca[:, 0]**2))
S2 = 1 - (Ca[:, 0] @ Cb[:, 0])**2
assert abs(Er_loc - Er) < 1e-9 and abs(Eu_loc - Eu) < 1e-9 and Er - Eu > 1e-3 and S2 > 0.1
print("1D model: charges 1 at +-2.5 bohr, softening 1 bohr, 121 points on [-12,12] bohr")
show("1D electronic E_RHF", Er, "Ha")
show("1D E from vext + vH/2", Er_loc, "Ha")
show("1D electronic E_UHF", Eu, "Ha")
show("1D E from vext + vH[other spin]", Eu_loc, "Ha")
show("1D E_RHF - E_UHF", Er - Eu, "Ha", ".6f")
show("1D UHF <S^2>", S2, "hbar^2", ".4f")
print("done: every assertion held")
```

It prints:

```
Z = 5; B+ grid: order 56, L = 1.5, R = 12 bohr; B3+ grid: order 36, L = 0.8, R = 3.5 bohr
Gaussian check: 28 s functions, exponents 0.04*2^k bohr^-2
hydrogenic 1s level on grid = -12.50000000 Ha
hydrogenic (1s1s|1s1s) on grid = 3.12500000 Ha
B+ E[trial v] = -24.22132348 Ha
B+ trial dE along exp(-r)cos(r), finite difference = -0.04160651 Ha
B+ trial dE along exp(-r)cos(r), formula = -0.04160651 Ha
B3+ E_HF grid = -21.98623447 Ha
B3+ E_HF Gaussian s basis = -21.98623440 Ha
B3+ E_OEP from OEP equation = -21.98623447 Ha
B3+ E from direct minimisation over v = -21.98623446 Ha
B3+ lowest of 150 random potentials above E_OEP = 8.231e-05 Ha
B3+ OEP kinetic energy = 21.98623450 Ha
B3+ OEP E_x from orbitals = -2.9022775 Ha
B3+ OEP E_x from virial integral of vx = -2.9022775 Ha
B3+ level 1s: HF -9.541978 Ha, OEP -9.541978 Ha
B3+ norm of W_ai at OEP = 2.688e-12 Ha
B3+ min_w norm <a|X-w|i> on HF orbitals = 1.388e-15 Ha
B+ E_HF grid = -24.23757518 Ha
B+ E_HF Gaussian s basis = -24.23757507 Ha
B+ E_OEP from OEP equation = -24.23688747 Ha
B+ E from direct minimisation over v = -24.23688747 Ha
B+ lowest of 150 random potentials above E_OEP = 4.214e-03 Ha
B+ OEP kinetic energy = 24.23688750 Ha
B+ OEP E_x from orbitals = -3.4909320 Ha
B+ OEP E_x from virial integral of vx = -3.4909320 Ha
B+ level 1s: HF -8.185922 Ha, OEP -7.426073 Ha
B+ level 2s: HF -0.873823 Ha, OEP -0.873795 Ha
B+ norm of W_ai at OEP = 9.022e-02 Ha
B+ min_w norm <a|X-w|i> on HF orbitals = 7.741e-02 Ha
B3+ |E_OEP - E_HF| = 1.5e-13 Ha
B3+ max |vx + vH/2| for r < 2.5 bohr = 1.5e-11 Ha
B+ E_OEP - E_HF = 0.68771 mHa
B+ E_OEP - E_HF = 18.714 meV
B+ gap on grid order 64, L = 1.8, R = 13 bohr = 0.68771 mHa
B+ second-order gap 2 W (A+B)^-1 W = 0.68775 mHa
B+ tail with HOMO condition: r = 6.773 bohr, r*vx = -0.999853 Ha bohr
B+ <1s|X - vx|1s> = -0.759016 Ha
B+ vx(r = 0.091 bohr) = -3.61422 Ha
B+ vx(r = 0.509 bohr) = -1.13729 Ha
B+ vx(r = 0.980 bohr) = -0.61717 Ha
B+ vx(r = 1.960 bohr) = -0.47090 Ha
B+ 4-function basis E_HF = -24.22360857 Ha
B+ 4-function basis E from fitted local w = -24.22360857 Ha
B+ 4-function basis E from grid OEP potential = -24.22353414 Ha
product rank = 10 of 10, max |w| = 100.333 Ha
1D model: charges 1 at +-2.5 bohr, softening 1 bohr, 121 points on [-12,12] bohr
1D electronic E_RHF = -1.35717150 Ha
1D E from vext + vH/2 = -1.35717150 Ha
1D electronic E_UHF = -1.53363978 Ha
1D E from vext + vH[other spin] = -1.53363978 Ha
1D E_RHF - E_UHF = 0.176468 Ha
1D UHF <S^2> = 0.9858 hbar^2
done: every assertion held
```
